# The k-point limit in Berry-phase finite-field calculations: test program

```python
"""
Result under test: in a Berry-phase finite-field calculation with N k-points
along the field and the other lattice vectors perpendicular to it, no state on
the principal branch defined below lies below the insulating one
while e*E*N*a <= Eg, hence N_max = Eg/(e*E*a). Beyond it a lower state exists.

Model: two k-independent orbitals v and c at the same point of each cell, one
electron per k. u[k] = (v amplitude, c amplitude), gap[k] = direct gap in eV,
drop = e*E*N*a = potential energy drop around the ring of N cells in eV.
Enthalpy of the ring relative to the filled valence band:
W = sum gap*|c amplitude|^2 - drop/(2 pi) * sum arg<u_k|u_(k+1)>.
Principal branch: v amplitude real and non-negative, each arg in (-pi, pi].
"""
import numpy as np
from scipy.constants import e, nano
from scipy.optimize import minimize

rng = np.random.default_rng(4)
gap_joule = 4.0 * e
cell_length = 0.5 * nano
field = 1.0 / nano
cell_drop = e * field * cell_length / e       # eV per cell
min_gap = gap_joule / e                       # eV
n_max = gap_joule / (e * field * cell_length)
dispersion = 0.5                              # eV


def link_overlaps(u):
    return np.sum(np.conj(u) * np.roll(u, -1, axis=-2), axis=-1)


def enthalpy(u, gap, drop):
    phase = np.angle(link_overlaps(u)).sum(axis=-1)
    return (gap * np.abs(u[..., 1])**2).sum(axis=-1) - drop * phase / (2*np.pi)


def gaps(n, width):
    return min_gap + width * (1 - np.cos(2*np.pi*np.arange(n)/n))


def state(angles, phases):
    """Normalised states with a non-negative v amplitude."""
    sign = np.where(np.cos(angles) < 0, -1.0, 1.0)
    return np.stack([sign*np.cos(angles) + 0j,
                     sign*np.sin(angles) * np.exp(1j*phases)], axis=-1)


# Ring position: real-space Slater determinant against the product of links
for n in (7, 8):
    u = rng.normal(size=(n, 2)) + 1j*rng.normal(size=(n, 2))
    u /= np.linalg.norm(u, axis=1)[:, None]
    site = np.arange(n)
    bloch = np.exp(2j*np.pi*np.outer(site, site)/n) / np.sqrt(n)
    orbitals = np.einsum('jk,ko->jok', bloch, u).reshape(2*n, n)
    twist = np.repeat(np.exp(2j*np.pi*site/n), 2)
    determinant = np.linalg.det(orbitals.conj().T @ (twist[:, None]*orbitals))
    expected = (-1)**(n-1) * np.conj(np.prod(link_overlaps(u)))
    assert abs(determinant - expected) < 1e-10 * max(1, abs(expected))
    assert abs(determinant/expected - 1) < 1e-6

# Sign changes of Bloch states shift W by whole multiples of the drop
shifts = []
for _ in range(50):
    u = state(rng.uniform(0, np.pi/2, 8), rng.uniform(-np.pi, np.pi, 8))
    flipped = u * rng.choice([-1.0, 1.0], size=8)[:, None]
    drop = 8*cell_drop
    shifts.append((enthalpy(flipped, gaps(8, dispersion), drop)
                   - enthalpy(u, gaps(8, dispersion), drop)) / drop)
shifts = np.array(shifts)
assert np.max(np.abs(shifts - np.round(shifts))) < 1e-9
assert np.any(np.abs(shifts) > 0.5)

# Link inequality |arg| <= pi*(s+s'), and its sharpness, on a grid
weight = np.linspace(0, 1, 101)[1:]
s1, s2, rel = np.meshgrid(weight, weight, np.linspace(0, 0.999*np.pi, 120),
                          indexing='ij')
overlap = np.sqrt((1-s1)*(1-s2)) + np.sqrt(s1*s2)*np.exp(1j*rel)
link_ratio = np.max(np.abs(np.angle(overlap)) / (np.pi*(s1+s2)))
assert 0.98 < link_ratio <= 1.0

# Explicit state: one electron in c, its two neighbours slightly mixed
small_weight, turn = 0.001, 0.99*np.pi


def slipped_parameters(n):
    angles, phases = np.zeros(n), np.zeros(n)
    angles[0] = np.pi/2
    angles[[1, -1]] = np.arcsin(np.sqrt(small_weight))
    phases[1], phases[-1] = turn, -turn
    return angles, phases


slip = {n: float(enthalpy(state(*slipped_parameters(n)),
                          gaps(n, dispersion), n*cell_drop))
        for n in range(5, 21)}
first_risky = min(n for n in slip if slip[n] < 0)
assert first_risky == int(np.floor(n_max + 1e-9)) + 1
assert all((slip[n] < 0) == (n > n_max + 1e-9) for n in slip)


# Numerical minimisation from many starts on both sides of the limit
def lowest_found(n):
    gap = gaps(n, dispersion)

    def objective(p):
        return float(enthalpy(state(p[:n], p[n:]), gap, n*cell_drop))
    starts = [np.concatenate(slipped_parameters(n))]
    starts += [rng.uniform(-np.pi, np.pi, 2*n) for _ in range(10)]
    values = []
    for start in starts:
        run = minimize(objective, start, method='L-BFGS-B',
                       options={'maxiter': 80})
        values += [objective(start), objective(run.x)]
    return min(values)


lowest_8, lowest_9 = lowest_found(8), lowest_found(9)
assert lowest_8 > -1e-9
assert lowest_9 < -0.1


# Continuous path from the insulating state to the slipped state
def slip_path(n):
    end_angles, end_phases = slipped_parameters(n)
    mix = np.linspace(0, 1, 2001)[:, None] * end_angles
    mix[:, 0] = 0
    raise_c = np.tile(end_angles, (20001, 1))
    raise_c[:, 0] = np.linspace(0, np.pi/2, 20001)
    return np.vstack([mix, raise_c]), end_phases


path_angles, end_phases = slip_path(9)
path = state(path_angles, end_phases)
path_phases = np.angle(link_overlaps(path))
largest_step = np.max(np.abs(np.diff(path_phases, axis=0)))
path_energy = enthalpy(path, gaps(9, dispersion), 9*cell_drop)
assert largest_step < 0.5
assert abs(path_energy[0]) < 1e-12 and path_energy[-1] < 0
total_phase = path_phases[-1].sum()
assert abs(total_phase - 2*turn) < 1e-9

# Closed loop at N = 8: same insulating state, phase followed continuously
up_angles, up_phases = slip_path(8)
target = up_phases.copy()
target[1], target[-1] = 0.0, -2*np.pi
turning = np.linspace(0, 1, 2001)[:, None]
loop_angles = np.vstack([up_angles, np.tile(up_angles[-1], (2001, 1)),
                         up_angles[::-1]])
loop_phases = np.vstack([np.tile(up_phases, (len(up_angles), 1)),
                         up_phases + turning*(target - up_phases),
                         np.tile(target, (len(up_angles), 1))])
loop = state(loop_angles, loop_phases)
followed = np.unwrap(np.angle(link_overlaps(loop)), axis=0)
assert np.max(np.abs(np.diff(followed, axis=0))) < 0.5
loop_energy = ((gaps(8, dispersion)*np.abs(loop[..., 1])**2).sum(axis=1)
               - 8*cell_drop*followed.sum(axis=1)/(2*np.pi))
assert np.max(np.abs(loop[-1] - loop[0])) < 1e-12
assert abs(loop_energy[-1] + 8*cell_drop) < 1e-9


# Half the curvatures of W at the insulating state by finite differences
def curvatures(n, width):
    h, size = 1e-3, 2*n
    unit = np.eye(size) * h
    hessian = np.zeros((size, size))
    for sign_i in (1, -1):
        for sign_j in (1, -1):
            x = sign_i*unit[:, None, :] + sign_j*unit[None, :, :]
            c = x[..., :n] + 1j*x[..., n:]
            u = np.stack([np.ones_like(c), c], axis=-1)
            u /= np.sqrt(1 + np.abs(c)**2)[..., None]
            hessian += sign_i*sign_j*enthalpy(u, gaps(n, width), n*cell_drop)
    return np.linalg.eigvalsh(hessian / (4*h*h)) / 2


def curvature_formula(n):
    m = np.arange(n)
    return min_gap - n*cell_drop/(2*np.pi)*np.sin(2*np.pi*m/n)


flat = {}
for n in (12, 50, 51):
    numeric = curvatures(n, 0.0)
    formula = np.sort(np.repeat(curvature_formula(n), 2))
    assert np.max(np.abs(numeric - formula)) < 2e-4
    flat[n] = numeric[0]
collapse_n = next(n for n in range(4, 200) if curvature_formula(n).min() < 0)
assert flat[collapse_n - 1] > 0 > flat[collapse_n]
dispersive_51 = curvatures(51, dispersion)[0]
assert dispersive_51 > flat[51]

print(f"Gap: {min_gap:.3f} eV")
print(f"Repeat length: {cell_length/nano:.3f} nm")
print(f"Field: {field*nano:.3f} V/nm")
print(f"Gap in SI: {gap_joule:.5e} J")
print(f"Energy drop per cell in SI: {e*field*cell_length:.5e} J")
print(f"Energy drop per cell: {cell_drop:.3f} eV")
print(f"Limit N_max = Eg/(e E a): {n_max:.3f} k-points")
print(f"Ring length at the limit: {n_max*cell_length/nano:.3f} nm")
print(f"Gap dispersion parameter: {dispersion:.3f} eV")
print(f"Largest link phase / bound on grid: {link_ratio:.4f}")
print(f"Neighbour weight in explicit state: {small_weight:.4f}")
print(f"Neighbour phase / pi: {turn/np.pi:.3f}")
for n in (7, 8, 9, 10, 16):
    print(f"N = {n}: drop {n*cell_drop:.3f} eV, explicit state W = {slip[n]:.4f} eV")
print(f"First N with explicit state below insulator: {first_risky}")
print(f"Lowest W found by minimisation, N = 8: {round(lowest_8, 4)+0.0:.4f} eV")
print(f"Lowest W found by minimisation, N = 9: {lowest_9:.4f} eV")
print(f"Total link phase of explicit state / (2 pi): {total_phase/(2*np.pi):.4f}")
print(f"Highest W on the continuous path, N = 9: {path_energy.max():.4f} eV")
print(f"Largest link phase step on the path: {largest_step:.4f} rad")
print(f"Highest W on the closed loop, N = 8: {loop_energy.max():.4f} eV")
print(f"W of insulating state after the loop, N = 8: {loop_energy[-1]:.4f} eV")
print(f"2 pi N_max: {2*np.pi*n_max:.3f} k-points")
print(f"Half the lowest curvature, flat gap, N = 50: {flat[50]:.4f} eV")
print(f"Half the lowest curvature, flat gap, N = 51: {flat[51]:.4f} eV")
print(f"First N without local minimum, flat gap: {collapse_n}")
print(f"Half the lowest curvature, dispersive gap, N = 51: {dispersive_51:.4f} eV")
print(f"Field limit for N = 16: {gap_joule/(e*16*cell_length)*nano:.3f} V/nm")
print("checks complete")
```

Running it gives:

```
Gap: 4.000 eV
Repeat length: 0.500 nm
Field: 1.000 V/nm
Gap in SI: 6.40871e-19 J
Energy drop per cell in SI: 8.01088e-20 J
Energy drop per cell: 0.500 eV
Limit N_max = Eg/(e E a): 8.000 k-points
Ring length at the limit: 4.000 nm
Gap dispersion parameter: 0.500 eV
Largest link phase / bound on grid: 0.9891
Neighbour weight in explicit state: 0.0010
Neighbour phase / pi: 0.990
N = 7: drop 3.500 eV, explicit state W = 0.5434 eV
N = 8: drop 4.000 eV, explicit state W = 0.0483 eV
N = 9: drop 4.500 eV, explicit state W = -0.4468 eV
N = 10: drop 5.000 eV, explicit state W = -0.9418 eV
N = 16: drop 8.000 eV, explicit state W = -3.9119 eV
First N with explicit state below insulator: 9
Lowest W found by minimisation, N = 8: 0.0000 eV
Lowest W found by minimisation, N = 9: -0.4468 eV
Total link phase of explicit state / (2 pi): 0.9900
Highest W on the continuous path, N = 9: 3.9534 eV
Largest link phase step on the path: 0.0791 rad
Highest W on the closed loop, N = 8: 3.9568 eV
W of insulating state after the loop, N = 8: -4.0000 eV
2 pi N_max: 50.265 k-points
Half the lowest curvature, flat gap, N = 50: 0.0290 eV
Half the lowest curvature, flat gap, N = 51: -0.0565 eV
First N without local minimum, flat gap: 51
Half the lowest curvature, dispersive gap, N = 51: 0.0271 eV
Field limit for N = 16: 0.500 V/nm
checks complete
```
